**Capture barrier at an oxide trap from two equal parabolic wells**

For equal wells the barrier is E_b = (λ + ΔE)²/(4λ), where λ is the reorganisation energy and ΔE is the final minimum minus the initial minimum. The program finds the curve crossing by root search and asserts that its height agrees with this formula for reaction energies from −1.4 to 0.9 eV. For λ = 1.0 eV the output shows the barrier falling from 0.25 eV at ΔE = 0 to 0.1225 eV at ΔE = −0.3 eV. The program also asserts that the slope of the barrier with ΔE equals the fractional position of the crossing, and that the reverse barrier, 0.4225 eV at ΔE = −0.3 eV, follows the same formula with the sign of ΔE reversed. An integral of the Boltzmann weight over a narrow energy-gap window gives a classical rate ratio of 138.6 at 300 K, in agreement with the exponential of the barrier difference. Two further cases show the limits: the barrier rises again below ΔE = −λ, and a final well of different curvature gives 0.2154 eV at ΔE = 0, which the equal-well formula does not reproduce with either relaxation energy.

## Program and output

```python
"""Barrier for charge capture at a trap, from two equal parabolic wells.

Result under test: E_b = (lam + dE)**2 / (4*lam), with
  lam : reorganisation energy, released when the final state relaxes
        from the initial geometry to its own minimum (eV)
  dE  : reaction energy, final minimum minus initial minimum (eV)
  E_b : height of the curve crossing above the initial minimum (eV)
The crossing is found by root search on the two curves themselves.
Lengths are in angstrom, curvatures in eV/angstrom^2.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq

K_WELL = 8.0        # curvature of both wells
SHIFT = 0.5         # distance between the minima
DE_START = 0.0
DE_LOW = -0.3
TEMPERATURE = 300.0  # K


def v_initial(x):
    return 0.5 * K_WELL * x**2


def v_final(x, de, k_final=K_WELL):
    return 0.5 * k_final * (x - SHIFT)**2 + de


def point_with_gap(de, gap=0.0, k_final=K_WELL):
    """Coordinate where v_final - v_initial equals the given gap."""
    def mismatch(x):
        return v_final(x, de, k_final) - v_initial(x) - gap
    return brentq(mismatch, -3 * SHIFT, SHIFT, xtol=1e-14)


def numeric_barrier(de, k_final=K_WELL):
    return v_initial(point_with_gap(de, k_final=k_final))


def formula_barrier(lam, de):
    return (lam + de)**2 / (4 * lam)


# Reorganisation energy from its definition, in both wells
lam = v_final(0.0, DE_START) - v_final(SHIFT, DE_START)
lam_initial_well = v_initial(SHIFT) - v_initial(0.0)
assert abs(lam - 1.0) < 1e-12
assert abs(lam - lam_initial_well) < 1e-12

# Barrier formula and crossing position over a range of reaction energies
for de in np.linspace(-1.4, 0.9, 24):
    assert abs(numeric_barrier(de) - formula_barrier(lam, de)) < 1e-10
    fraction = point_with_gap(de) / SHIFT
    assert abs(fraction - (lam + de) / (2 * lam)) < 1e-10

# The two barriers named in the claim
x_start, x_low = point_with_gap(DE_START), point_with_gap(DE_LOW)
b_start, b_low = numeric_barrier(DE_START), numeric_barrier(DE_LOW)
assert abs(b_start - 0.25) < 1e-10
assert abs(b_low - 0.1225) < 1e-10

# Linear and quadratic parts of the change
linear_part = DE_LOW / 2
quadratic_part = DE_LOW**2 / (4 * lam)
assert abs((b_low - b_start) - (linear_part + quadratic_part)) < 1e-10

# Slope of the barrier by central difference equals the crossing fraction
step = 1e-4
slopes = []
for de, x_cross in ((DE_START, x_start), (DE_LOW, x_low)):
    slope = (numeric_barrier(de + step) - numeric_barrier(de - step)) / (2 * step)
    assert abs(slope - x_cross / SHIFT) < 1e-7
    slopes.append(slope)

# Reverse barrier, read from the final curve at the crossing
reverse = v_final(x_low, DE_LOW) - v_final(SHIFT, DE_LOW)
assert abs(reverse - (lam - DE_LOW)**2 / (4 * lam)) < 1e-10

# The barrier falls down to dE = -lam and rises again below it
falling = [numeric_barrier(de) for de in np.linspace(0.9, -1.0, 39)]
assert np.all(np.diff(falling) < 0)
DE_DEEP = -1.2
b_vanish, b_deep = numeric_barrier(-lam), numeric_barrier(DE_DEEP)
assert b_vanish < 1e-12 and b_deep > 1e-3

# Unequal wells: the formula fails with either relaxation energy
K_OTHER = 6.0
b_unequal = numeric_barrier(DE_START, K_OTHER)
lam_other = v_final(0.0, 0.0, K_OTHER) - v_final(SHIFT, 0.0, K_OTHER)
assert abs(b_unequal - formula_barrier(lam, DE_START)) > 0.01
assert abs(b_unequal - formula_barrier(lam_other, DE_START)) > 0.01

# Thermal weight of a narrow energy-gap window around each crossing
kt = Boltzmann * TEMPERATURE / elementary_charge
HALF_WINDOW = 0.002  # eV


def window_weight(de):
    left = point_with_gap(de, HALF_WINDOW)
    right = point_with_gap(de, -HALF_WINDOW)
    return quad(lambda x: np.exp(-v_initial(x) / kt), left, right,
                epsabs=0.0, epsrel=1e-10)[0]


ratio_window = window_weight(DE_LOW) / window_weight(DE_START)
ratio_formula = np.exp((b_start - b_low) / kt)
# The finite window width changes the ratio by about one part in 10^4
assert abs(ratio_window / ratio_formula - 1) < 1e-3

print(f"curvature of both wells: {K_WELL:.1f} eV/angstrom^2")
print(f"distance between minima: {SHIFT:.2f} angstrom")
print(f"reorganisation energy: {lam:.4f} eV")
for de, x_cross, barrier, slope in (
        (DE_START, x_start, b_start, slopes[0]),
        (DE_LOW, x_low, b_low, slopes[1])):
    print(f"reaction energy: {de:.2f} eV")
    print(f"  crossing position: {x_cross:.4f} angstrom")
    print(f"  crossing position / distance: {x_cross / SHIFT:.4f}")
    print(f"  barrier from root search: {barrier:.4f} eV")
    print(f"  barrier from formula: {formula_barrier(lam, de):.4f} eV")
    print(f"  slope of barrier with reaction energy: {slope:.4f}")
print(f"change of barrier: {b_low - b_start:.4f} eV")
print(f"  linear part: {linear_part:.4f} eV")
print(f"  quadratic part: {quadratic_part:.4f} eV")
print(f"reverse barrier at {DE_LOW:.2f} eV: {reverse:.4f} eV")
print(f"barrier at reaction energy {-lam:.2f} eV: {abs(b_vanish):.4f} eV")
print(f"barrier at reaction energy {DE_DEEP:.2f} eV: {b_deep:.4f} eV")
print(f"unequal wells, final curvature: {K_OTHER:.1f} eV/angstrom^2")
print(f"  relaxation energy in final well: {lam_other:.4f} eV")
print(f"  barrier at zero reaction energy: {b_unequal:.4f} eV")
print(f"  formula with initial-well energy: {formula_barrier(lam, 0.0):.4f} eV")
print(f"  formula with final-well energy: {formula_barrier(lam_other, 0.0):.4f} eV")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal energy kT: {kt:.6f} eV")
print(f"half width of gap window: {HALF_WINDOW:.3f} eV")
print(f"rate ratio from window integral: {ratio_window:.1f}")
print(f"rate ratio from exponential: {ratio_formula:.1f}")
print("all good")
```

It prints:

```
curvature of both wells: 8.0 eV/angstrom^2
distance between minima: 0.50 angstrom
reorganisation energy: 1.0000 eV
reaction energy: 0.00 eV
  crossing position: 0.2500 angstrom
  crossing position / distance: 0.5000
  barrier from root search: 0.2500 eV
  barrier from formula: 0.2500 eV
  slope of barrier with reaction energy: 0.5000
reaction energy: -0.30 eV
  crossing position: 0.1750 angstrom
  crossing position / distance: 0.3500
  barrier from root search: 0.1225 eV
  barrier from formula: 0.1225 eV
  slope of barrier with reaction energy: 0.3500
change of barrier: -0.1275 eV
  linear part: -0.1500 eV
  quadratic part: 0.0225 eV
reverse barrier at -0.30 eV: 0.4225 eV
barrier at reaction energy -1.00 eV: 0.0000 eV
barrier at reaction energy -1.20 eV: 0.0100 eV
unequal wells, final curvature: 6.0 eV/angstrom^2
  relaxation energy in final well: 0.7500 eV
  barrier at zero reaction energy: 0.2154 eV
  formula with initial-well energy: 0.2500 eV
  formula with final-well energy: 0.1875 eV
temperature: 300 K
thermal energy kT: 0.025852 eV
half width of gap window: 0.002 eV
rate ratio from window integral: 138.6
rate ratio from exponential: 138.6
all good
```
